# Field Increase for a Tenfold Fowler-Nordheim Current in Silicon Dioxide: verification in Python

```python
"""
Result under test: for Fowler-Nordheim current J = C F^2 exp(-B/F), the
fractional field increase x that raises J tenfold obeys
    ln 10 = 2 ln(1+x) + b x/(1+x),   b = B/F_start,
and x is 9 to 10 percent at 10 MV/cm for a 3.1 eV barrier into SiO2, a
parabolic oxide band and an emitter filled to a depth of several d.
Symbols: F oxide field, phi barrier from the Fermi level, m oxide mass,
B = 4 sqrt(2m) phi^(3/2)/(3 q hbar), s = depth below the Fermi level plus
transverse energy in the oxide, d = energy scale on which tunnelling decays.
Internal units: eV, nm, V/nm (1 V/nm = 10 MV/cm).
Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import airy, lambertw

q, hbar, m0 = const.e, const.hbar, const.m_e
phi, mass_ratio, F1, thickness = 3.1, 0.42, 1.0, 8.0
eps_static, eps_optical, eps_si = 3.9, 2.1, 11.7
oxide_gap, well_mass, breakdown = 9.0, 0.92, 1.2
L = np.log(10.0)
kinetic0 = hbar**2 / (2 * m0 * q) * 1e18       # hbar^2/(2 m0), eV nm^2
c_ox = kinetic0 / mass_ratio

theta_nodes, theta_weights = np.polynomial.legendre.leggauss(60)
theta_nodes = theta_nodes * np.pi / 2
theta_weights = theta_weights * np.pi / 2


def action(height, F, image=0.0, gap=np.inf):
    """Twice the integral of the decay constant between turning points."""
    h = np.asarray(height, dtype=float)[..., None]
    root = np.sqrt(h**2 - 4 * F * image)
    x_in, x_out = (h - root) / (2 * F), (h + root) / (2 * F)
    half = (x_out - x_in) / 2
    x = (x_in + x_out) / 2 + half * np.sin(theta_nodes)
    V = np.maximum(h - F * x - image / x, 0.0)
    decay = np.sqrt(V * (1 - V / gap) / c_ox)
    return 2 * np.sum(decay * half * np.cos(theta_nodes) * theta_weights, axis=-1)


s_grid = np.linspace(-1.5, 2.5, 2001)
current_unit = q * mass_ratio * m0 / (2 * np.pi**2 * hbar**3) * q**2 * 1e-4


def current(F, temperature=0.0, image=0.0, gap=np.inf):
    """Current density in A/cm2 from the numerical WKB transmission."""
    if temperature > 0:
        kT = const.k * temperature / q
        supply = kT * np.logaddexp(0.0, s_grid / kT)
    else:
        supply = np.maximum(s_grid, 0.0)
    T = np.exp(-action(phi + s_grid, F, image, gap))
    return current_unit * trapezoid(supply * T, s_grid)


def tenfold_step(log_current, F=F1):
    start = log_current(F)
    return brentq(lambda x: log_current(F * (1 + x)) - start - L, 1e-6, 0.4)


# Slope constant, checked against the quadrature of the action.
def slope(height):
    return 4 * height**1.5 / (3 * np.sqrt(c_ox))


B = slope(phi)
b = B / F1
for F in (0.8, 1.0, 1.2):
    assert abs(action(phi, F) * F / B - 1) < 1e-6
d = F1 * np.sqrt(c_ox / phi) / 2
step = 1e-3
d_numeric = 2 * step / (action(phi + step, F1) - action(phi - step, F1))
assert abs(d_numeric / d - 1) < 1e-5
assert abs(2 * phi / (3 * d) / b - 1) < 1e-10

# Current from the definition: sum over energy and transverse wavevector.
g, w = np.polynomial.legendre.leggauss(80)
depth, w_depth = 0.75 * (g + 1), 0.75 * w
k_max = np.sqrt(1.5 / c_ox)
k_par, w_k = k_max * (g + 1) / 2, k_max * w / 2
T_table = np.exp(-action(phi + depth[:, None] + c_ox * k_par[None, :]**2, F1))
J_definition = (2 * q * q / const.h * 1e14
                * np.sum(w_depth[:, None] * (w_k * k_par / (2 * np.pi)) * T_table))


def J_fn(F):
    field = F * 1e9
    pref = q**3 * field**2 / (16 * np.pi**2 * hbar * phi * q)
    return pref * np.exp(-B / F) * 1e-4


J1 = current(F1)
assert abs(J1 / J_definition - 1) < 1e-3
# Linearizing the exponent leaves a relative error of order 1/b.
assert abs(J_definition / J_fn(F1) - 1) < 1.5 / b
sens_numeric = np.log(current(1.001) / current(0.999)) / np.log(1.001 / 0.999)
assert abs(sens_numeric - (b + 2)) < 0.1

# Tenfold step: closed form against numerical currents.
y = 2 / b * lambertw(b / 2 * np.exp(b / 2) / np.sqrt(10)).real
x = 1 / y - 1
x_wkb = tenfold_step(lambda F: np.log(current(F)))
assert abs(x - x_wkb) < 5e-4
x_low, x_high = L / (b + 2), L / (b + 2 - L)
x_no_prefactor = L / (b - L)
assert x_low < x_wkb < x_high < x_no_prefactor
assert abs(tenfold_step(lambda F: -action(phi, F)) - x_no_prefactor) < 1e-6
assert 0.09 < x_wkb < 0.10
F2 = F1 * (1 + x)


def log_fn(F, slope_constant=B):
    return 2 * np.log(F) - slope_constant / F


def B_for_step(z):
    return F1 * (1 + z) * (L - 2 * np.log(1 + z)) / z


B_min, B_max = B_for_step(0.10), B_for_step(0.09)
assert abs(tenfold_step(lambda F: log_fn(F, B_min)) - 0.10) < 1e-8
assert abs(tenfold_step(lambda F: log_fn(F, B_max)) - 0.09) < 1e-8
phi_min, phi_max = [(3 * np.sqrt(c_ox) * v / 4)**(2 / 3) for v in (B_min, B_max)]
F_before = brentq(lambda F: log_fn(F1) - log_fn(F) - L, 0.7, 0.99)
x_end = F1 / F_before - 1
log_half = brentq(lambda v: log_fn(F1 * np.exp(v)) - log_fn(F1 * np.exp(-v)) - L,
                  0.001, 0.2)
x_mid = np.exp(2 * log_half) - 1
x_9, x_11 = tenfold_step(log_fn, 0.9), tenfold_step(log_fn, 1.1)

# Exact wave solution for a free-electron emitter with the oxide mass.
band_depth = 3.0
s_air = np.linspace(0.0, 2.0, 1001)


def airy_current(F, length=None):
    """length=None: outgoing wave in the oxide; otherwise a collector there."""
    alpha = (F / c_ox)**(1 / 3)
    h = phi + s_air
    k_in = np.sqrt((band_depth - s_air) / c_ox)
    if length is None:
        coef_a, coef_b, flux = 1j, 1.0, alpha / np.pi
    else:
        k_out = np.sqrt((band_depth - s_air + F * length) / c_ox)
        ai, aip, bi, bip = airy(alpha * (h / F - length))
        du = -1j * k_out / alpha
        coef_a = np.pi * (bip - bi * du)
        coef_b = np.pi * (-aip + ai * du)
        flux = k_out
    ai, aip, bi, bip = airy(alpha * h / F)
    psi = coef_a * ai + coef_b * bi
    dpsi = -alpha * (coef_a * aip + coef_b * bip)
    incident = (psi + dpsi / (1j * k_in)) / 2
    T = flux / (k_in * np.abs(incident)**2)
    return current_unit * trapezoid(s_air * T, s_air)


x_airy = tenfold_step(lambda F: np.log(airy_current(F)))
assert abs(x_airy - x) < 1e-3
lengths = np.linspace(6, 10, 81)
coherent = np.array([airy_current(F2, t) / airy_current(F1, t) for t in lengths])
# Averaged over many interference periods, reflection must drop out.
open_ratio = airy_current(F2) / airy_current(F1)
assert abs(np.mean(np.log(coherent)) - np.log(open_ratio)) < 0.05

# Image force, with a metal-like emitter as the upper case.
image = q / (16 * np.pi * const.epsilon_0 * eps_optical) * 1e9
lowering = 2 * np.sqrt(image * F1)
image_gain = current(F1, image=image) / J1
x_image = tenfold_step(lambda F: np.log(current(F, image=image)))
assert image_gain > 5 and abs(x_image - x_wkb) < 0.003

# Temperature and two-band oxide dispersion.
x_300 = tenfold_step(lambda F: np.log(current(F, temperature=300.0)))
x_358 = tenfold_step(lambda F: np.log(current(F, temperature=358.0)))
gain_300 = current(F1, temperature=300.0) / J1
gain_358 = current(F1, temperature=358.0) / J1
B_gap = F1 * action(phi, F1, gap=oxide_gap)
assert abs(F2 * action(phi, F2, gap=oxide_gap) / B_gap - 1) < 1e-8
x_gap = tenfold_step(lambda F: np.log(current(F, gap=oxide_gap)))

# Quantized electron layer: triangular well with half the Si surface field.
c_well = kinetic0 / well_mass
airy_zero = brentq(lambda z: airy(-z)[0], 2.0, 3.0)


def well_field(F):
    return F * eps_static / eps_si / 2


def ground_level(F):
    return airy_zero * c_well**(1 / 3) * well_field(F)**(2 / 3)


def well_levels(F):
    dx = 0.01
    pos = dx * np.arange(1, 1500)
    diag = 2 * c_well / dx**2 + well_field(F) * pos
    off = np.full(len(pos) - 1, -c_well / dx**2)
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select='i', select_range=(0, 1))


levels1, levels2 = well_levels(F1), well_levels(F2)
assert abs(levels1[0] / ground_level(F1) - 1) < 1e-3
spacing_power = np.log(np.diff(levels2)[0] / np.diff(levels1)[0]) / np.log(F2 / F1)
assert abs(spacing_power - 2 / 3) < 1e-3
# Sheet density grows as F and attempt rate as F^(2/3). The barrier-matching
# factor, about F^(1/3), is left out here; it lowers the step to about 10.0 %.
x_well = tenfold_step(lambda F: 5 / 3 * np.log(F) - slope(phi - ground_level(F)) / F)

# Electron sheet at mid-oxide that returns the cathode field from F2 to F1.
eps_ox = const.epsilon_0 * eps_static
sheet = 2 * eps_ox * (F2 - F1) * 1e9 / q * 1e-4
n = 799
dx = thickness / (n + 1)
bands = np.ones((3, n))
bands[1] = -2.0
rhs = np.zeros(n)
rhs[n // 2] += q * sheet * 1e4 / eps_ox * 1e-9 * dx
rhs[-1] -= F2 * thickness
potential = solve_banded((1, 1), bands, rhs)
F_cathode = potential[0] / dx
assert abs(F_cathode - F1) < 1e-6
assert abs(current(F2) / current(F_cathode) - 10) < 0.1
assert phi / F1 < thickness / 2


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Barrier (rough)", phi, "eV", ".2f")
show("Oxide mass (rough)", mass_ratio, "electron masses", ".2f")
show("Start field", 10 * F1, "MV/cm", ".2f")
show("Oxide thickness", thickness, "nm", ".1f")
show("Slope constant B", 10 * B, "MV/cm", ".1f")
show("b = B/F", b)
show("Energy scale d", d, "eV", ".4f")
show("Tunnelling distance at Fermi level", phi / F1, "nm", ".2f")
show("Sensitivity b+2", b + 2)
show("Sensitivity from numerical current", sens_numeric)
show("ln 10", L, "", ".4f")
show("Current density, formula", J_fn(F1), "A/cm2", ".3e")
show("Current density, direct sum", J_definition, "A/cm2", ".3e")
show("Field increase, closed form", 100 * x, "%")
show("Field increase, numerical WKB current", 100 * x_wkb, "%")
show("Field increase, Airy waves", 100 * x_airy, "%")
show("Lower bound", 100 * x_low, "%")
show("Upper bound and hand estimate", 100 * x_high, "%")
show("Field increase without F^2", 100 * x_no_prefactor, "%")
show("Factor from F^2 over the step", (1 + x)**2)
show("Factor from exponential over the step", np.exp(b * x / (1 + x)))
show("End field", 10 * F2, "MV/cm")
show("Field step", 10 * (F2 - F1), "MV/cm")
show("Oxide voltage step", (F2 - F1) * thickness, "V")
show("B giving 10 %", 10 * B_min, "MV/cm", ".1f")
show("B giving 9 %", 10 * B_max, "MV/cm", ".1f")
show("Barrier giving 10 %", phi_min, "eV")
show("Barrier giving 9 %", phi_max, "eV")
show("Increase if 10 MV/cm is geometric middle", 100 * x_mid, "%", ".2f")
show("Increase if 10 MV/cm is the end", 100 * x_end, "%", ".2f")
show("Increase from 9 MV/cm", 100 * x_9, "%", ".2f")
show("Increase from 11 MV/cm", 100 * x_11, "%", ".2f")
show("Mid-oxide electron sheet undoing step", sheet, "cm^-2", ".3e")
show("Optical relative permittivity (rough)", eps_optical, "", ".1f")
show("Image-force lowering", lowering, "eV")
show("Image-force current factor", image_gain, "", ".2f")
show("Increase with image force", 100 * x_image, "%", ".2f")
show("Current factor at 300 K", gain_300)
show("Increase at 300 K", 100 * x_300, "%", ".2f")
show("Current factor at 358 K", gain_358)
show("Increase at 358 K", 100 * x_358, "%", ".2f")
show("Oxide gap (rough)", oxide_gap, "eV", ".1f")
show("B with two-band dispersion", 10 * B_gap, "MV/cm", ".1f")
show("Increase with two-band dispersion", 100 * x_gap, "%", ".2f")
show("Well mass (rough)", well_mass, "electron masses", ".2f")
show("Static relative permittivity SiO2 (rough)", eps_static, "", ".1f")
show("Relative permittivity Si (rough)", eps_si, "", ".1f")
show("Si layer ground level", ground_level(F1), "eV")
show("Increase with quantized Si layer, no matching factor", 100 * x_well, "%", ".2f")
show("Airy model emitter band depth", band_depth, "eV", ".1f")
show("Coherent current ratio, min on 6-10 nm grid", coherent.min(), "", ".2f")
show("Coherent current ratio, max on 6-10 nm grid", coherent.max(), "", ".2f")
show("Assumed breakdown field (rough)", 10 * breakdown, "MV/cm", ".0f")
show("End field / assumed breakdown field", F2 / breakdown)
print("finished without a failed check")
```

Printed output:

```
Barrier (rough): 3.10 eV
Oxide mass (rough): 0.42 electron masses
Start field: 10.00 MV/cm
Oxide thickness: 8.0 nm
Slope constant B: 241.6 MV/cm
b = B/F: 24.163
Energy scale d: 0.0855 eV
Tunnelling distance at Fermi level: 3.10 nm
Sensitivity b+2: 26.163
Sensitivity from numerical current: 26.126
ln 10: 2.3026
Current density, formula: 1.595e-03 A/cm2
Current density, direct sum: 1.534e-03 A/cm2
Field increase, closed form: 9.613 %
Field increase, numerical WKB current: 9.629 %
Field increase, Airy waves: 9.630 %
Lower bound: 8.801 %
Upper bound and hand estimate: 9.650 %
Field increase without F^2: 10.533 %
Factor from F^2 over the step: 1.201
Factor from exponential over the step: 8.323
End field: 10.961 MV/cm
Field step: 0.961 MV/cm
Oxide voltage step: 0.769 V
B giving 10 %: 232.3 MV/cm
B giving 9 %: 258.0 MV/cm
Barrier giving 10 %: 3.020 eV
Barrier giving 9 %: 3.238 eV
Increase if 10 MV/cm is geometric middle: 9.20 %
Increase if 10 MV/cm is the end: 8.83 %
Increase from 9 MV/cm: 8.65 %
Increase from 11 MV/cm: 10.58 %
Mid-oxide electron sheet undoing step: 4.144e+12 cm^-2
Optical relative permittivity (rough): 2.1
Image-force lowering: 0.828 eV
Image-force current factor: 12.16
Increase with image force: 9.77 %
Current factor at 300 K: 1.174
Increase at 300 K: 9.75 %
Current factor at 358 K: 1.260
Increase at 358 K: 9.81 %
Oxide gap (rough): 9.0 eV
B with two-band dispersion: 214.9 MV/cm
Increase with two-band dispersion: 10.83 %
Well mass (rough): 0.92 electron masses
Static relative permittivity SiO2 (rough): 3.9
Relative permittivity Si (rough): 11.7
Si layer ground level: 0.245 eV
Increase with quantized Si layer, no matching factor: 10.19 %
Airy model emitter band depth: 3.0 eV
Coherent current ratio, min on 6-10 nm grid: 6.52
Coherent current ratio, max on 6-10 nm grid: 15.47
Assumed breakdown field (rough): 12 MV/cm
End field / assumed breakdown field: 0.913
finished without a failed check
```
